**Uniaxial donor envelope on a cylindrical finite-volume grid**

The program solves for a donor electron with masses `mt`, `ml` and dielectric constants `et`, `el` across and along the axis, integrating the Coulomb term in closed form over every cell. The hydrogen limit is `mt*et = ml*el`, with levels `-mt/(2 n² et el)` in hartree. The program asserts the field equation and flux of the screened potential, the cell integrals against quadrature, and the leading energy shift caused by altering the donor cell. It also asserts the hydrogen 1s, 2s and 2p₀ energies, the 1s second moments, second-order convergence on the finer meshes, and a hydrogen case with unequal masses and dielectric constants. For the anisotropic example, the extrapolated grid energies are asserted against a Laguerre–Legendre basis calculation. The output gives a hydrogen ground energy of −0.4999997 hartree after extrapolation. For the model cubic SiC valley it gives −46.4 meV for the ground state and −15.1 meV for the lowest odd state. Central-cell and intervalley effects are not included.

## Numerical check

```python
"""
Uniaxial donor envelope on a cylindrical finite-volume grid.

Result under test (Hartree atomic units, zero angular momentum about the axis):
  H = -(1/2mt) Laplacian_across - (1/2ml) d2/dz2
      - 1/sqrt(et*el*rho^2 + et^2*z^2)
is represented by a symmetric matrix with cell-averaged Coulomb terms.
When mt*et = ml*el its levels are -mt/(2 n^2 et el).
  mt, ml : effective masses across and along the axis
  et, el : dielectric constants across and along the axis
  beta   : mt*et/(ml*el), the only parameter left after scaling
  N      : number of cells in each direction; box : outer radius and height
Only z > 0 is stored; states are even or odd in z.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad, dblquad
from scipy.linalg import eigh
from scipy.sparse import diags, kron
from scipy.sparse.linalg import eigsh
from scipy.special import eval_genlaguerre, eval_legendre

MEV = constants.value("Hartree energy in eV") * 1000.0
BOHR_NM = constants.value("Bohr radius") * 1e9


def coulomb_cell_integrals(rho_edges, z_edges, et, el):
    """Integral of rho/sqrt(et*el*rho^2+et^2*z^2) over every cell."""
    A, B = et * el, et**2
    r, z = np.meshgrid(rho_edges, z_edges, indexing="ij")
    safe_r = np.where(r > 0, r, 1.0)
    log_part = np.where(
        r > 0,
        A * r**2 / np.sqrt(B) * np.arcsinh(np.sqrt(B / A) * z / safe_r),
        0.0)
    F = 0.5 * (z * np.sqrt(A * r**2 + B * z**2) + log_part)
    return np.diff(np.diff(F, axis=0), axis=1) / A


def stiffness(conductance):
    """Tridiagonal matrix from face conductances, both boundaries included."""
    inner = -conductance[1:-1]
    return diags([inner, conductance[:-1] + conductance[1:], inner],
                 [-1, 0, 1])


def solve_grid(N, mt, ml, et, el, box, grade=2, odd=False, k=1,
               donor_factor=1.0):
    """Return k lowest energies, then <x^2> and <z^2> of the lowest state."""
    edges = box * (np.arange(N + 1) / N)**grade
    nodes = box * ((np.arange(N) + 0.5) / N)**grade
    ring = np.diff(edges**2) / 2
    slab = np.diff(edges)
    gap = np.concatenate(([nodes[0]], np.diff(nodes), [box - nodes[-1]]))
    g_rho = edges / gap
    g_z = 1 / gap
    if not odd:
        g_z[0] = 0.0
    coulomb = coulomb_cell_integrals(edges, edges, et, el)
    coulomb[0, 0] *= donor_factor
    energy_form = (kron(stiffness(g_rho) / (2 * mt), diags(slab))
                   + kron(diags(ring), stiffness(g_z) / (2 * ml))
                   - diags(coulomb.ravel()))
    weight = np.outer(ring, slab).ravel()
    root = diags(1 / np.sqrt(weight))
    H = (root @ energy_form @ root).tocsc()
    # A heavier isotropic mass and weaker isotropic screening bound E below.
    shift = -1.2 * max(mt, ml) / (2 * min(et * el, et**2))
    values, vectors = eigsh(H, k=k, sigma=shift, which="LM",
                            v0=np.sqrt(weight))
    order = np.argsort(values)
    probability = (vectors[:, order[0]]**2).reshape(N, N)
    x2 = np.sum(probability * nodes[:, None]**2) / 2
    z2 = np.sum(probability * nodes[None, :]**2)
    return np.array([*values[order], x2, z2])


def extrapolate(coarse, fine):
    return (4 * fine - coarse) / 3


def basis_energy(beta, odd, decay, n_radial=20, n_angular=7):
    """Lowest level of -Laplacian/2 - 1/sqrt(R^2+beta Z^2), spherical basis."""
    x, wx = np.polynomial.laguerre.laggauss(44)
    n = np.arange(n_radial)
    norm = np.sqrt((n + 1.0) * (n + 2.0))
    f = np.array([eval_genlaguerre(i, 2, x) for i in n])
    df = np.array([-eval_genlaguerre(i - 1, 3, x) if i else 0 * x for i in n])
    df = (df - f / 2) / norm[:, None]
    f = f / norm[:, None]
    radial_kinetic = (df * wx * x**2) @ df.T
    centrifugal = (f * wx) @ f.T
    inverse_r = (f * wx * x) @ f.T
    c, wc = np.polynomial.legendre.leggauss(100)
    ells = 2 * np.arange(n_angular) + int(odd)
    P = np.array([np.sqrt(l + 0.5) * eval_legendre(l, c) for l in ells])
    angular = (P * wc / np.sqrt(1 - (1 - beta) * c**2)) @ P.T
    H = 2 * decay**2 * (np.kron(np.eye(n_angular), radial_kinetic)
                        + np.kron(np.diag(ells * (ells + 1.0)), centrifugal))
    H -= 2 * decay * np.kron(angular, inverse_r)
    return eigh(H, eigvals_only=True, subset_by_index=[0, 0])[0]


# The screened potential: field equation away from the charge, and total flux.
rs, zs = sp.symbols("rho z", positive=True)
et_t, el_t = 10, 12
phi = 1 / sp.sqrt(et_t * el_t * rs**2 + et_t**2 * zs**2)
across = et_t * sp.diff(rs * sp.diff(phi, rs), rs) / rs
along = el_t * sp.diff(phi, zs, 2)
across_f = sp.lambdify((rs, zs), across, "numpy")
along_f = sp.lambdify((rs, zs), along, "numpy")
for point in [(0.4, 1.1), (1.3, 0.2), (2.0, 1.7)]:
    a_term, b_term = across_f(*point), along_f(*point)
    assert abs(a_term + b_term) < 1e-10 * (abs(a_term) + abs(b_term))
d_rho = sp.lambdify((rs, zs), -et_t * sp.diff(phi, rs), "numpy")
d_z = sp.lambdify((rs, zs), -el_t * sp.diff(phi, zs), "numpy")


def flux_density(c):
    s = np.sqrt(1 - c * c)
    return 2 * np.pi * (s * d_rho(s, c) + c * d_z(s, c))


flux = quad(flux_density, -1, 1)[0]
assert abs(flux - 4 * np.pi) < 1e-7

# Closed-form Coulomb cell integrals against direct quadrature.
test_edges = np.array([0.0, 0.3, 0.8])
closed = coulomb_cell_integrals(test_edges, test_edges, 1.3, 0.7)
for i, j in [(0, 0), (0, 1), (1, 0), (1, 1)]:
    direct = dblquad(
        lambda r, z: r / np.sqrt(1.3 * 0.7 * r * r + 1.3**2 * z * z),
        test_edges[j], test_edges[j + 1],
        test_edges[i], test_edges[i + 1])[0]
    assert abs(direct - closed[i, j]) < 1e-6

# Isotropic hydrogen: energies, moments and convergence order.
meshes = (36, 72, 144)
hydrogen = [solve_grid(N, 1, 1, 1, 1, 24.0, k=2) for N in meshes]
h_even = extrapolate(hydrogen[1], hydrogen[2])
h_odd = extrapolate(*[solve_grid(N, 1, 1, 1, 1, 24.0, odd=True)
                      for N in meshes[1:]])
observed_order = np.log2(abs((hydrogen[0][0] + 0.5)
                             / (hydrogen[1][0] + 0.5)))
fine_order = np.log2(abs((hydrogen[1][0] + 0.5)
                         / (hydrogen[2][0] + 0.5)))
assert abs(h_even[0] + 1 / 2) < 2e-4
assert abs(h_even[1] + 1 / 8) < 2e-4
assert abs(h_odd[0] + 1 / 8) < 2e-4
assert np.max(np.abs(h_even[2:] - 1)) < 3e-3
assert abs(fine_order - 2) < 0.25

# Hydrogen limit reached with unequal masses and dielectric constants.
cmt, cml, cet, cel = 0.30, 0.25, 10.0, 12.0
cbox = 24 * np.sqrt(cet * cel) / cmt
comp = extrapolate(*[solve_grid(N, cmt, cml, cet, cel, cbox)
                     for N in meshes[1:]])
comp_formula = -cmt / (2 * cet * cel)
assert abs(comp[0] / comp_formula - 1) < 5e-4

# Effect of the donor-cell rule on a uniform hydrogen mesh.
uniform_box = 7.0
unit_integral = coulomb_cell_integrals(np.array([0.0, 1.0]),
                                       np.array([0.0, 1.0]), 1, 1)[0, 0]
mean_times_h = 2 * unit_integral
node_times_h = np.sqrt(2.0)
factors = (0.0, node_times_h / mean_times_h)
shift_ratios = []
for N in (70, 140):
    h = uniform_box / N
    base = solve_grid(N, 1, 1, 1, 1, uniform_box, grade=1)[0]
    shift_ratios.append([
        (solve_grid(N, 1, 1, 1, 1, uniform_box, grade=1,
                    donor_factor=s)[0] - base) / h**2 for s in factors])
shift_ratios = np.array(shift_ratios)
shift_limit = 2 * shift_ratios[1] - shift_ratios[0]
shift_law = np.array([4 * unit_integral * (1 - s) for s in factors])
# Five percent covers the quadratic remainder after linear extrapolation.
assert np.max(np.abs(shift_limit / shift_law - 1)) < 0.05

# Worked example: one uniaxial valley in a cubic dielectric.
mt, ml, et, el = 0.25, 0.70, 10.0, 10.0
beta = mt * et / (ml * el)
energy_unit = mt / (et * el)
length_unit = np.sqrt(et * el) / mt
box = 24 * length_unit
even = [solve_grid(N, mt, ml, et, el, box) for N in meshes]
odd = [solve_grid(N, mt, ml, et, el, box, odd=True) for N in meshes]
ground = extrapolate(even[1], even[2])
excited = extrapolate(odd[1], odd[2])
ref_even = basis_energy(beta, False, 1.2)
ref_odd = basis_energy(beta, True, 0.7)
change_even = abs(ref_even - basis_energy(beta, False, 1.2, 16, 6))
change_odd = abs(ref_odd - basis_energy(beta, True, 0.7, 16, 6))
assert max(change_even, change_odd) < 5e-5
assert abs(ground[0] / (energy_unit * ref_even) - 1) < 5e-4
assert abs(excited[0] / (energy_unit * ref_odd) - 1) < 5e-4
heavy = -ml / (2 * et * el)
light = -mt / (2 * et * el)
assert heavy < ground[0] < light

print(f"flux / (4 pi) of screened donor: {flux/(4*np.pi):.8f}")
print(f"donor cell mean potential times h: {mean_times_h:.6f}")
print(f"donor cell node potential times h: {node_times_h:.6f}")
for label, col in (("deleted", 0), ("node value", 1)):
    print(f"{label}: shift/h^2 at h=0.10, 0.05: "
          f"{shift_ratios[0, col]:.5f}, {shift_ratios[1, col]:.5f} Ha/bohr^2")
    print(f"{label}: limit, law: {shift_limit[col]:.5f}, "
          f"{shift_law[col]:.5f} Ha/bohr^2")
print("hydrogen box: 24 bohr")
for N, row in zip(meshes, hydrogen):
    print(f"hydrogen 1s, N={N}: {row[0]:.7f} Ha")
print(f"observed orders: {observed_order:.3f}, {fine_order:.3f}")
print(f"hydrogen 1s extrapolated: {h_even[0]:.7f} Ha")
print(f"hydrogen 2s extrapolated: {h_even[1]:.7f} Ha")
print(f"hydrogen 2p0 extrapolated: {h_odd[0]:.7f} Ha")
print(f"hydrogen <x^2>, <z^2>: {h_even[2]:.5f}, {h_even[3]:.5f} bohr^2")
print(f"compensated mt, ml, et, el: {cmt}, {cml}, {cet}, {cel}")
print(f"compensated grid energy: {comp[0]:.8f} Ha")
print(f"compensated formula energy: {comp_formula:.8f} Ha")
print(f"example mt, ml, et, el: {mt}, {ml}, {et}, {el}")
print(f"example beta: {beta:.6f}")
print(f"example energy unit: {energy_unit:.6f} Ha")
print(f"example length unit across: {length_unit:.3f} bohr")
print(f"example length unit along: {length_unit*np.sqrt(mt/ml):.3f} bohr")
print(f"example box: {box:.1f} bohr")
for N, e_row, o_row in zip(meshes, even, odd):
    print(f"example N={N}, ground, 2p0-like: "
          f"{e_row[0]:.8f}, {o_row[0]:.8f} Ha")
print(f"ground extrapolated: {ground[0]:.8f} Ha = {ground[0]*MEV:.3f} meV")
print(f"2p0-like extrapolated: {excited[0]:.8f} Ha "
      f"= {excited[0]*MEV:.3f} meV")
print(f"ground to 2p0-like: {(excited[0]-ground[0])*MEV:.3f} meV")
print(f"basis scaled energies: {ref_even:.6f}, {ref_odd:.6f}")
print(f"basis size changes, scaled: {change_even:.1e}, {change_odd:.1e}")
print(f"basis ground, 2p0-like: {energy_unit*ref_even:.8f}, "
      f"{energy_unit*ref_odd:.8f} Ha")
print(f"hydrogen bounds, heavy and light: {heavy:.6f}, {light:.6f} Ha")
print(f"ground rms x: {np.sqrt(ground[1]):.3f} bohr "
      f"= {np.sqrt(ground[1])*BOHR_NM:.3f} nm")
print(f"ground rms z: {np.sqrt(ground[2]):.3f} bohr "
      f"= {np.sqrt(ground[2])*BOHR_NM:.3f} nm")
print("all assertions hold")
```

It prints:

```
flux / (4 pi) of screened donor: 1.00000000
donor cell mean potential times h: 1.295587
donor cell node potential times h: 1.414214
deleted: shift/h^2 at h=0.10, 0.05: 1.82739, 2.18552 Ha/bohr^2
deleted: limit, law: 2.54365, 2.59117 Ha/bohr^2
node value: shift/h^2 at h=0.10, 0.05: -0.21056, -0.22336 Ha/bohr^2
node value: limit, law: -0.23617, -0.23725 Ha/bohr^2
hydrogen box: 24 bohr
hydrogen 1s, N=36: -0.4987948 Ha
hydrogen 1s, N=72: -0.4996948 Ha
hydrogen 1s, N=144: -0.4999235 Ha
observed orders: 1.981, 1.995
hydrogen 1s extrapolated: -0.4999997 Ha
hydrogen 2s extrapolated: -0.1249998 Ha
hydrogen 2p0 extrapolated: -0.1249999 Ha
hydrogen <x^2>, <z^2>: 1.00000, 1.00000 bohr^2
compensated mt, ml, et, el: 0.3, 0.25, 10.0, 12.0
compensated grid energy: -0.00125000 Ha
compensated formula energy: -0.00125000 Ha
example mt, ml, et, el: 0.25, 0.7, 10.0, 10.0
example beta: 0.357143
example energy unit: 0.002500 Ha
example length unit across: 40.000 bohr
example length unit along: 23.905 bohr
example box: 960.0 bohr
example N=36, ground, 2p0-like: -0.00170014, -0.00055457 Ha
example N=72, ground, 2p0-like: -0.00170432, -0.00055377 Ha
example N=144, ground, 2p0-like: -0.00170538, -0.00055357 Ha
ground extrapolated: -0.00170574 Ha = -46.415 meV
2p0-like extrapolated: -0.00055351 Ha = -15.062 meV
ground to 2p0-like: 31.354 meV
basis scaled energies: -0.682295, -0.221403
basis size changes, scaled: 2.6e-09, 3.8e-10
basis ground, 2p0-like: -0.00170574, -0.00055351 Ha
hydrogen bounds, heavy and light: -0.003500, -0.001250 Ha
ground rms x: 32.993 bohr = 1.746 nm
ground rms z: 22.278 bohr = 1.179 nm
all assertions hold
```
